# The plasmon correction to the Coulomb energy of a periodic electron gas

A quantum Monte Carlo calculation of an electron gas uses a finite number of electrons in a periodic box. Its interaction energy per electron differs from that of the infinite gas even if the correlations at every wave vector that fits the box are right. For 54 electrons at \(r_s=2\), in the random-phase model treated below, this error is about 0.0028 hartree, or 0.077 eV, per electron. More sampling does not reduce it, because the box holds no density fluctuation of wavelength longer than its side. For a large box, the leading part of the missing contribution can be calculated from the plasma frequency and the number of electrons alone.

Hartree atomic units are used. A cube of side \(L\) and volume \(\Omega=L^3\) holds \(N\) electrons and a uniform neutralizing background, with \(n=N/\Omega\). Let

\[
v(k)=\frac{4\pi}{k^2},\qquad \omega_p^2=4\pi n,\qquad
\rho_{\mathbf k}=\sum_j e^{-i\mathbf k\cdot\mathbf r_j},\qquad
S(k)=\frac{\langle\rho_{\mathbf k}\rho_{-\mathbf k}\rangle}{N}\quad(\mathbf k\ne0).
\]

The background cancels the zero wave vector, so a unit charge with its periodic images and background produces the potential

\[
\psi(\mathbf r)=\frac1\Omega\sum_{\mathbf k\neq0}v(k)e^{i\mathbf k\cdot\mathbf r}.
\]

Each electron also feels its own images and background, whose potential at its position is \(\xi=\lim_{r\to0}[\psi(\mathbf r)-1/r]\). The interaction energy per electron is therefore

\[
U_N=\frac1{2N}\Big\langle\sum_{i\ne j}\psi(\mathbf r_i-\mathbf r_j)\Big\rangle+\frac{\xi}{2}.
\]

Separating the \(N\) terms with \(i=j\) from \(\rho_{\mathbf k}\rho_{-\mathbf k}\) gives \(\langle\sum_{i\ne j}e^{i\mathbf k\cdot(\mathbf r_i-\mathbf r_j)}\rangle=N[S(k)-1]\), and hence

\[
U_N=\frac1{2\Omega}\sum_{\mathbf k\ne0}v(k)[S_N(k)-1]+\frac{\xi}{2}.
\]

It is tempting to say that the \(k=0\) term of this sum is what the box omits. But \(v(k)[S(k)-1]\) diverges there, because of the \(-1\). That part has already been accounted for by \(\xi\). Since \(1/r\) is the Fourier integral of \(v\),

\[
\xi=\frac1\Omega\sum_{\mathbf k\ne0}v(k)-\int\frac{d^3k}{(2\pi)^3}v(k).
\]

Both terms diverge at large \(k\), so each is given a factor \(e^{-\epsilon k^2}\), with \(\epsilon\to0\) after the subtraction. This is legitimate: the factor replaces \(1/r\) by \(\operatorname{erf}(r/2\sqrt\epsilon)/r\), and so changes \(\xi\) by the images' short-ranged remainders \(\operatorname{erfc}(R/2\sqrt\epsilon)/R\) and by an average potential \(4\pi\epsilon/\Omega\), all of which vanish with \(\epsilon\). For the cube, \(\xi=-2.837297/L\).

In the infinite gas the sum becomes an integral and there are no images:

\[
U_\infty=\frac12\int\frac{d^3k}{(2\pi)^3}v(k)[S_\infty(k)-1].
\]

Inserting \(\xi\) into \(U_N\) cancels the lattice sum of \(v\) and leaves \(-\tfrac12\int v\), which also occurs in \(U_\infty\). The difference is

\[
U_\infty-U_N=\frac12\left[\int\frac{d^3k}{(2\pi)^3}vS_\infty-\frac1\Omega\sum_{\mathbf k\ne0}vS_N\right]
=D_N-\frac1{2\Omega}\sum_{\mathbf k\ne0}v\,(S_N-S_\infty),
\]

\[
D_N=\frac12\left[\int\frac{d^3k}{(2\pi)^3}vS_\infty-\frac1\Omega\sum_{\mathbf k\ne0}vS_\infty\right],
\]

with the same regulator understood. The first part, \(D_N\), comes from replacing an integral by a sum. The second comes from a change of the correlations themselves. The correction derived here is for \(D_N\); it is the whole error when \(S_N=S_\infty\) at the allowed wave vectors.

To evaluate \(D_N\), define

\[
F(\mathbf r)=\int\frac{d^3k}{(2\pi)^3}v(k)S_\infty(k)e^{i\mathbf k\cdot\mathbf r}.
\]

The periodic function \(\sum_{\mathbf R}F(\mathbf r+\mathbf R)\), summed over the box translations, has Fourier coefficients \(vS_\infty/\Omega\). At \(\mathbf r=0\) this gives Poisson's summation formula,

\[
\frac1\Omega\sum_{\text{all }\mathbf k}vS_\infty
=\int\frac{d^3k}{(2\pi)^3}vS_\infty+\sum_{\mathbf R\ne0}F(\mathbf R).
\]

The sum on the left includes \(\mathbf k=0\), where the summand is defined by its limit. Moving that term to the other side,

\[
D_N=\frac1{2\Omega}\lim_{k\to0}v(k)S_\infty(k)-\frac12\sum_{\mathbf R\ne0}F(\mathbf R).
\]

The missing term is thus the long-wavelength limit of \(vS\), not a measurement at \(k=0\), where \(\rho_0=N\) does not fluctuate.

The function \(F\) has a direct meaning. Writing \(vS=v+v(S-1)\) shows that \(F(R)\) is the potential of one electron together with the hole \(h(r)=n[g(r)-1]\) that it makes in the density around it, where \(g\) is the pair distribution function. Since \(S\to0\) as \(k\to0\), the hole has total charge \(-1\) in units of the electron's, and the \(1/R\) terms cancel. What remains depends on the tail of the hole. If \(h\simeq Ar^{-p}\) with \(p>3\), Poisson's equation \(\nabla^2F=-4\pi h\) gives

\[
F\simeq-\frac{4\pi A}{(p-2)(p-3)}\,r^{2-p}.
\]

The retained term is of order \(L^{-3}\), so \(F\) is negligible in a large box if \(p>5\). An oscillating tail is less restricted: if \(h\simeq A\cos(qr)\,r^{-p}\), the Laplacian acts to leading order as \(-q^2\), so \(F\simeq4\pi h/q^2\) falls with the same power as \(h\), and \(p>3\) suffices. The condition assumed from here on is that \(F\) falls faster than \(R^{-3}\). When \(vS\) is analytic in a strip around real wave vectors, \(F\) decays exponentially.

The limit of \(vS\) requires \(S\) at small \(k\). Let \(|m\rangle\) be the excited states, with excitation energies \(\omega_m\), and define the moments

\[
m_p=\frac1N\sum_m|\langle m|\rho_{\mathbf k}|0\rangle|^2\,\omega_m^p .
\]

For \(\mathbf k\ne0\) completeness gives \(m_0=S(k)\), because the mean of \(\rho_{\mathbf k}\) vanishes in a homogeneous gas. Two neighbouring moments are known.

For \(m_1\), expand a double commutator and use \(H|0\rangle=E_0|0\rangle\):

\[
\langle[[\rho_{\mathbf k},H],\rho_{\mathbf k}^\dagger]\rangle
=\langle\rho_{\mathbf k}(H-E_0)\rho_{\mathbf k}^\dagger\rangle+\langle\rho_{\mathbf k}^\dagger(H-E_0)\rho_{\mathbf k}\rangle=2Nm_1,
\]

where inversion symmetry makes the two terms equal. The interaction commutes with \(\rho_{\mathbf k}\), so the kinetic energy alone contributes. For one electron, \(e^{-i\mathbf k\cdot\mathbf r}\mathbf p=(\mathbf p+\mathbf k)e^{-i\mathbf k\cdot\mathbf r}\), so

\[
[e^{-i\mathbf k\cdot\mathbf r},p^2/2]=(\mathbf k\cdot\mathbf p+k^2/2)e^{-i\mathbf k\cdot\mathbf r}.
\]

The commutator of this with \(e^{i\mathbf k\cdot\mathbf r}\) is

\[
(\mathbf k\cdot\mathbf p+k^2/2)-(\mathbf k\cdot\mathbf p-k^2+k^2/2)=k^2.
\]

The \(N\) electrons give \(Nk^2\), and therefore \(m_1=k^2/2\).

For \(m_{-1}\), apply a weak static perturbation \(w(\rho_{\mathbf k}+\rho_{-\mathbf k})\). First-order perturbation theory gives \(\delta\langle\rho_{\mathbf k}\rangle=-2Nm_{-1}w\), so the static response per unit volume is \(\chi(k,0)=-2nm_{-1}\). The induced density adds a potential \(v\chi w\) to the applied \(w\). A conducting gas screens a long-wavelength potential completely, so \(1+v\chi\to0\), and

\[
m_{-1}=-\frac{\chi(k,0)}{2n}\longrightarrow\frac1{2nv(k)}=\frac{k^2}{8\pi n}=\frac{k^2}{2\omega_p^2}.
\]

The Cauchy–Schwarz inequality, applied to the factors \(\omega_m^{1/2}\) and \(\omega_m^{-1/2}\), now gives

\[
S(k)\le\sqrt{m_1m_{-1}}\longrightarrow\sqrt{\frac{k^2}{2}\,\frac{k^2}{2\omega_p^2}}=\frac{k^2}{2\omega_p}.
\]

Equality to leading order requires the weight to concentrate at one frequency, which must be \(\sqrt{m_1/m_{-1}}=\omega_p\). This is the assumption that the plasmon exhausts the long-wavelength fluctuations.

In the random-phase approximation it can be derived. The identity \(\int_0^\infty 2\omega_m\,d\omega/(\omega_m^2+\omega^2)=\pi\) expresses \(S\) through the response at imaginary frequency:

\[
S(k)=-\frac1{\pi n}\int_0^\infty\chi(k,i\omega)\,d\omega,\qquad
\chi=\frac{\chi_0}{1-v\chi_0}.
\]

For \(\omega\) much larger than \(kk_F\), with \(k_F\) the Fermi wave number, the noninteracting response is \(\chi_0\simeq-nk^2/\omega^2\), and so \(\chi\simeq-nk^2/(\omega^2+\omega_p^2)\). The remaining low-frequency interval has width of order \(kk_F\), and there \(|\chi|\le1/v\), so it contributes only at order \(k^3\) or smaller. The leading term is

\[
S(k)\simeq\frac{k^2}{\pi}\int_0^\infty\frac{d\omega}{\omega^2+\omega_p^2}=\frac{k^2}{2\omega_p}.
\]

Inserting this limit into \(D_N\), and using \(1/\Omega=n/N=\omega_p^2/(4\pi N)\),

\[
U_\infty-U_N\simeq\frac1{2\Omega}\,\frac{4\pi}{k^2}\,\frac{k^2}{2\omega_p}
=\frac{\pi}{\Omega\omega_p}
=\frac{\omega_p}{4N}.
\]

This is Chiesa's correction. It is positive: the finite box gives too low an interaction energy, and \(\omega_p/(4N)\) per electron must be added to the Ewald result, which already contains \(\xi/2\). For the whole box the addition is \(\omega_p/4\), half the zero-point energy of one oscillator of frequency \(\omega_p\).

The other half is kinetic. Multiply the interaction by \(\lambda\), so that the plasma frequency becomes \(\sqrt\lambda\,\omega_p\). The correction to the scaled interaction energy is \(\sqrt\lambda\,\omega_p/(4N)\), and the correction to the expectation value of the unscaled interaction is \(\omega_p/(4N\sqrt\lambda)\). By the Hellmann–Feynman theorem that expectation value is the derivative of the total energy with respect to \(\lambda\). Apart from the finite-size error of the noninteracting gas at \(\lambda=0\), and with \(S_N=S_\infty\) assumed at every \(\lambda\), the total correction is to leading order

\[
\Delta E=\int_0^1\frac{\omega_p}{4N\sqrt\lambda}\,d\lambda=\frac{\omega_p}{2N},
\]

of which \(\omega_p/(4N)\) remains for the kinetic energy. The integrand is not valid down to \(\lambda=0\) at fixed \(N\), since the smallest \(k\) must lie below the screening wave number, whose square is proportional to \(\lambda\). The excluded range has \(\lambda\lesssim\lambda_0\) with \(\lambda_0\propto N^{-2/3}\). It carries a fraction of order \(\sqrt{\lambda_0}\propto N^{-1/3}\) of the integral, which vanishes for a large box.

A charged Bose gas in the Bogoliubov approximation shows both corrections in closed form. Its mode energy is \(E_k=\sqrt{(k^2/2)^2+\omega_p^2}\), and \(S=k^2/(2E_k)\). Then \(vS=2\pi/E_k\) is analytic near the real axis and has the limit \(2\pi/\omega_p\), which gives \(\omega_p/(4N)\) again. The total energy per particle is

\[
\frac1{2N}\sum_{\mathbf k\ne0}\left[E_k-\frac{k^2}{2}-nv(k)\right]+\frac{\xi}{2}.
\]

The \(v\) term combines with \(\xi\) as before. The remaining summand \(E_k-k^2/2\) equals \(\omega_p\) at \(k=0\), so the missing term is \(\omega_p/(2N)\). For \(N=250\) at the density used below, the computed potential and total errors both equal these predictions to within one part in \(10^{4}\).

For electrons, take \(r_s=2\) bohr. The density is \(n=3/(4\pi r_s^3)=0.029842\) bohr\(^{-3}\), and

\[
\omega_p=\sqrt{4\pi(0.029842)}=0.61237\ \text{hartree}.
\]

For 54 electrons the box side is \((54/0.029842)^{1/3}=12.186\) bohr, and

\[
\frac{\omega_p}{4N}=\frac{0.61237}{216}=0.002835\ \text{hartree}=0.0771\ \text{eV per electron}.
\]

The leading total-energy correction is twice this, 0.005670 hartree per electron, but at this size it is much less accurate than the interaction part. Its relative error falls as \(N^{-1/3}\) with a coefficient near 0.6 and a fixed sign; that of the interaction part, as shown below, falls with the same power but oscillates in sign, with a coefficient about ten times smaller. Integrating the random-phase \(vS_\infty\) over \(\lambda\), in both the sum and the integral, gives about 0.0048 hartree for 54 electrons, or 85% of \(\omega_p/(2N)\); the fraction is about 91% at \(N=250\) and 94.5% at \(N=1000\), a shortfall between about \(0.55\,N^{-1/3}\) and \(0.58\,N^{-1/3}\) in these three cases. The Bose gas shows no such shortfall, since its summand \(E_k-k^2/2\) is analytic at \(k=0\). In the following table \(S_\infty\) is the random-phase structure factor, used in both the lattice sum and the integral. The digits serve to resolve the differences; they do not claim such accuracy for the approximation. Energies are in hartree per electron.

| \(N\) | \(U_N\) | \(U_\infty-U_N\) | \(\omega_p/(4N)\) |
|---:|---:|---:|---:|
| 54 | −0.332320 | 0.002819 | 0.002835 |
| 250 | −0.330114 | 0.000613 | 0.000612 |
| 1000 | −0.329655 | 0.000154 | 0.000153 |

The infinite-system value is \(-0.329501\). For 54 electrons the corrected energy is \(-0.332320+0.002835=-0.329485\), which leaves an error of \(1.6\times10^{-5}\) hartree, or 0.6% of the correction. At \(N=250\) and 1000 the remaining errors are below \(10^{-6}\) hartree. They have the opposite sign and do not fall steadily with \(N\), and other sizes give larger values: \(U_\infty-U_N-\omega_p/(4N)\) is \(+1.3\times10^{-5}\) hartree at \(N=128\) and \(-2.4\times10^{-6}\) hartree at \(N=432\). These residuals are not cutoff errors. For seven sizes from \(N=54\) to 2000 they stay within about \(0.009\,N^{-4/3}\) hartree, a fraction of at most about \(0.06\,N^{-1/3}\) of the correction, and their sign follows that of \(\cos(2k_FL)\). This is consistent with a tail \(F\propto\cos(2k_FR)/R^4\) produced by the sharp feature of \(S\) at \(2k_F\).

The agreement at \(N=54\) does not mean that the quadratic law holds at the smallest wave vector of the box. There \(k=0.5156\) bohr\(^{-1}\), and \(k^2/(2\omega_p)=0.217\), while the random-phase value is \(S=0.187\). The correction needs the limit of \(vS\) at \(k=0\) and a small \(F\) at the distance of the images. It does not need \(vS\) to be constant out to the first allowed wave vector.

The assumption \(S_N=S_\infty\) can be examined by building the random-phase response from the 27 doubly occupied plane waves of the 54-electron box. At the smallest wave vector \(S\) falls from 0.1870 to 0.1819. Yet the weighted sum over all computed wave vectors raises \(U_N\) by 0.000338 hartree, so other wave vectors outweigh the first. The full error becomes 0.002481 hartree, and adding \(\omega_p/(4N)\) now overshoots by \(0.002835-0.002481=0.000354\) hartree. The correction still removes most of the error, but the part due to the discrete set of occupied states lies outside its scope.

The result fails when \(S\) is not quadratic at small \(k\). The uncorrelated Fermi gas has \(S\simeq3k/(4k_F)\), so \(vS\simeq3\pi/(k_Fk)\) has no finite limit. Setting \(\mathbf k=2\pi\mathbf m/L\), with integer \(\mathbf m\), in the sum and integral of \(1/k\) extracts a factor \(L^{-3}\times L=L^{-2}\), so the error scales as \(N^{-2/3}\). Numerically it falls from 0.008540 hartree at \(N=125\) to 0.002134 hartree at \(N=1000\). The ratio is 4.00, as \(8^{2/3}=4\) requires; a \(1/N\) law would give 8.

An insulator fails in another way. With a macroscopic dielectric constant \(\varepsilon\), taken as isotropic, screening is incomplete: \(1+v\chi\to1/\varepsilon\). This multiplies \(m_{-1}\) by \(1-1/\varepsilon\), and with \(m_1=k^2/2\) unchanged the moment inequality becomes

\[
S(k)\le\frac{k^2}{2\omega_p}\sqrt{1-\frac1\varepsilon}\qquad(k\to0).
\]

The missing \(k=0\) term is then at most \(\sqrt{1-1/\varepsilon}\;\omega_p/(4N)\). This is an upper bound, and the actual value must come from the small-\(k\) structure factor of the insulator itself. The numerical check covers the homogeneous gases, not this case.

## Calculated quantities

```
Madelung potential times L, Ewald: -2.837297 hartree bohr
Madelung potential times L, sum minus integral: -2.837297 hartree bohr
Four charges, L=1 bohr, Ewald energy per charge: -2.261706 hartree
Same energy from S(k): -2.261706 hartree
Boson S at k=0.5 bohr^-1, diagonalization: 0.200000
Boson S at same k, formula: 0.200000
Boson N: 250
Boson potential gap / [omega_p/(4N)]: 0.99992
Boson total gap / [omega_p/(2N)]: 0.99998
r_s: 2.0 bohr
Density n: 0.029842 bohr^-3
Fermi wave number: 0.95958 bohr^-1
Plasma frequency: 0.612372 hartree
RPA S / [k^2/(2 omega_p)] at k=0.05 kF: 0.99835
RPA -v(k) chi(k,0) at k=0.05 kF: 0.99812
RPA interaction energy, infinite: -0.329501 hartree/electron
N=54: box side: 12.1859 bohr
N=54: U from lattice sum with infinite S: -0.332320 hartree/electron
N=54: U_infinity-U_N: 0.0028190 hartree/electron
N=54: omega_p/(4N): 0.0028351 hartree/electron
N=54: gap/correction: 0.9943
N=54: error left after correction: -1.60e-05 hartree/electron
N=250: box side: 20.3098 bohr
N=250: U from lattice sum with infinite S: -0.330114 hartree/electron
N=250: U_infinity-U_N: 0.0006128 hartree/electron
N=250: omega_p/(4N): 0.0006124 hartree/electron
N=250: gap/correction: 1.0008
N=250: error left after correction: 4.72e-07 hartree/electron
N=1000: box side: 32.2398 bohr
N=1000: U from lattice sum with infinite S: -0.329655 hartree/electron
N=1000: U_infinity-U_N: 0.0001539 hartree/electron
N=1000: omega_p/(4N): 0.0001531 hartree/electron
N=1000: gap/correction: 1.0052
N=1000: error left after correction: 7.90e-07 hartree/electron
N=54 correction: 0.07715 eV/electron
N=54 total-energy correction omega_p/(2N): 0.0056701 hartree/electron
N=54 smallest k: 0.51561 bohr^-1
N=54 k^2/(2 omega_p) at smallest k: 0.21707
N=54 S at smallest k, infinite RPA: 0.18700
N=54 S at smallest k, finite RPA: 0.18190
N=54 energy shift from S_N-S_infinity: 0.000338 hartree/electron
N=54 U with finite RPA S: -0.331981 hartree/electron
N=54 full gap with finite RPA S: 0.002481 hartree/electron
HF gap, N=125: 0.008540 hartree/electron
HF gap, N=1000: 0.002134 hartree/electron
HF gap ratio N=125 to N=1000: 4.0022
```
